# Appendix: Environmental feedback on the third cumulant of voltage noise

A conductor in series with a resistive load does not see a constant voltage. Its own current noise and that of the load move the voltage across it, and this motion changes the strength of its noise if that noise depends on voltage. The derivation below gives the resulting third cumulant of the voltage at zero frequency and applies it to a tunnel junction.

## 1. Circuit, conventions and premises

A node with capacitance $C$ to ground has the voltage $V(t)$. A source of constant voltage $V_0$ feeds it through the load $R_0$, and the sample of resistance $R$ connects it to ground. Current is counted positive from the node through the sample to ground. The parallel resistance is

$$R_D=\frac{RR_0}{R+R_0}.$$

Cumulants are taken per unit time. For the voltage,

$$S_{V^n}=\lim_{t\to\infty}\frac1t\Big\langle\!\Big\langle\Big(\int_0^t V\,dt'\Big)^n\Big\rangle\!\Big\rangle ,$$

and $S_{I^n}(V)$ is the same quantity for the sample current when the voltage across the sample is held at $V$. In this convention $S_{I^2}=\int\langle\delta I(0)\,\delta I(t)\rangle\,dt$, so a resistor in equilibrium has $S_{I^2}=2kT/R$. This is half of the one-sided spectral density $4kT/R$.

The premises are these.

1. **Sample.** Charges $q_k$ pass independently at rates $\Gamma_k(V)$, which depend on the voltage just before the transfer and have no memory. The generating function of the current cumulants at fixed voltage is then
$$F(\chi,V)=\sum_k\Gamma_k(V)\left(e^{q_k\chi}-1\right)=\chi S_{I^1}+\frac{\chi^2}{2}S_{I^2}+\frac{\chi^3}{6}S_{I^3}+\dots$$
2. **Ohmic mean current.** $S_{I^1}(V)=V/R$, with constant $R$.
3. **Load.** Its current into the node is $(V_0-V)/R_0+i_0(t)$, where $i_0$ is Gaussian white noise of zero mean, independent of the sample, with $\langle i_0(t)i_0(t')\rangle=S_{\rm env}\,\delta(t-t')$. For a load in equilibrium at $T_0$, Nyquist's theorem in its classical range gives $S_{\rm env}=2kT_0/R_0$.
4. **Large capacitance.** The result is the leading order for $C\to\infty$ at fixed resistances, rates and noise strengths.

## 2. Equation for the generating function

Let

$$w(V,t)=\Big\langle \exp\Big(\lambda\int_0^tV\,dt'\Big)\Big\rangle_{V(0)=V}.$$

During a first short interval $dt$ the exponential gains the factor $1+\lambda V\,dt$. The voltage moves in three ways:

- The mean load current shifts it by $(V_0-V)\,dt/(R_0C)$.
- The load noise adds a Gaussian step of variance $S_{\rm env}\,dt/C^2$.
- With probability $\Gamma_k\,dt$ a charge $q_k$ leaves the node and lowers the voltage by $q_k/C$.

Collecting the terms of first order in $dt$ gives $\partial_t w=\lambda Vw+\mathcal Lw$ with

$$\mathcal Lw=\frac{V_0-V}{R_0C}\,w'+\frac{S_{\rm env}}{2C^2}\,w''+\sum_k\Gamma_k(V)\left[w\!\left(V-\tfrac{q_k}{C}\right)-w(V)\right],$$

where a prime denotes the derivative with respect to $V$.

For $\lambda$ near zero the operator $\lambda V+\mathcal L$ is taken to have an isolated leading eigenvalue $\mu(\lambda)$ with a positive eigenfunction $f(V)$, both smooth in $\lambda$. At long times $w\propto f(V)e^{\mu t}$. Hence $\mu(\lambda)=\lim_{t\to\infty}t^{-1}\ln w$, and by the definition of cumulants

$$S_{V^n}=\left.\frac{d^n\mu}{d\lambda^n}\right|_{\lambda=0}.$$

At $\lambda=0$ the eigenfunction is a constant and $\mu=0$, because $\mathcal L$ annihilates constants.

## 3. Limit of large capacitance

Write $f=e^{Cg(V)}$ and $p=g'(V)$, where $g$ is taken to have bounded derivatives as $C\to\infty$. Division of the eigenvalue equation by $f$ turns its parts into

$$\frac{1}{C}\frac{f'}{f}=p,\qquad \frac{1}{C^2}\frac{f''}{f}=p^2+\frac{p'}{C},$$

$$\frac{f(V-q_k/C)}{f(V)}=\exp\!\left(-q_kp+\frac{q_k^2p'}{2C}+\dots\right).$$

The terms with $1/C$ vanish in the limit, and the sum over transfers becomes $F(-p,V)$. What remains is an algebraic equation for $p$ at each $V$:

$$\mu=\lambda V+p\,\frac{V_0-V}{R_0}+\frac{p^2}{2}S_{\rm env}+F(-p,V).$$

The terms linear in $p$ contain the net mean current into the node. By premise 2 this is

$$\frac{V_0-V}{R_0}-\frac VR=-\frac{V-\bar V}{R_D},\qquad \bar V=\frac{R}{R+R_0}V_0 .$$

With the abbreviation $B(V)=S_{\rm env}+S_{I^2}(V)$ and the expansion of $F$,

$$\mu=\lambda V-\frac{V-\bar V}{R_D}\,p+\frac{B(V)}{2}\,p^2-\frac{S_{I^3}(V)}{6}\,p^3+O(p^4).$$

## 4. Expansion in the counting variable

Since $p=0$ and $\mu=0$ at $\lambda=0$, set

$$p=\lambda p_1(V)+\lambda^2p_2(V)+\lambda^3p_3(V)+\dots,\qquad \mu=\lambda\mu_1+\lambda^2\mu_2+\lambda^3\mu_3+\dots$$

The $\mu_n$ do not depend on $V$. In order $n$ the new function $p_n$ appears multiplied by $V-\bar V$. As $p_n$ is finite at $\bar V$, evaluation at $V=\bar V$ removes it and fixes $\mu_n$.

**First order.** The equation is

$$\mu_1=V-\frac{V-\bar V}{R_D}p_1 .$$

At $V=\bar V$ it gives $\mu_1=\bar V$, so $\bar V$ is the mean voltage. For $V\ne\bar V$ it then gives $p_1=R_D$.

**Second order.** The equation is

$$\mu_2=-\frac{V-\bar V}{R_D}p_2+\frac{R_D^2}{2}B(V).$$

At $V=\bar V$ it gives $\mu_2=R_D^2B(\bar V)/2$, so

$$S_{V^2}=R_D^2\left(S_{I^2}+S_{\rm env}\right).$$

Solving for $p_2$ at other voltages and letting $V\to\bar V$ gives

$$p_2(V)=\frac{R_D^3}{2}\,\frac{B(V)-B(\bar V)}{V-\bar V},\qquad p_2(\bar V)=\frac{R_D^3}{2}\frac{dS_{I^2}}{dV}.$$

The derivative of $B$ is that of $S_{I^2}$, because $S_{\rm env}$ does not depend on $V$.

**Third order.** The square of $p$ contributes $2p_1p_2$, so

$$\mu_3=-\frac{V-\bar V}{R_D}p_3+p_1p_2B(V)-\frac{p_1^3}{6}S_{I^3}(V).$$

At $V=\bar V$ this becomes

$$\mu_3=\frac{R_D^4}{2}B(\bar V)\frac{dS_{I^2}}{dV}-\frac{R_D^3}{6}S_{I^3}.$$

Since $S_{V^3}=6\mu_3$, the result is

$$\boxed{\,S_{V^3}=-R_D^3S_{I^3}+3R_D^4\left(S_{I^2}+S_{\rm env}\right)\frac{dS_{I^2}}{dV}\,}$$

with all quantities on the right taken at the mean voltage $\bar V$. The first term is negative for positive $S_{I^3}$ because a surplus of sample current lowers the node voltage. The second term is the product of the voltage noise $S_{V^2}$, the response $dS_{I^2}/dV$ and the factor $3R_D^2$. It vanishes when the sample noise does not depend on voltage.

## 5. Check on a case with a closed solution

Let the sample pass single charges $e$ in one direction at the rate $\Gamma=V/(eR)$, with this linear function used for all $V$ in the eigenvalue equation. The function $f=e^{CpV}$ with constant $p$ then solves that equation at any $C$. Insertion gives

$$\mu=\lambda V+p\,\frac{V_0-V}{R_0}+\frac{p^2}{2}S_{\rm env}+\frac{V}{eR}\left(e^{-ep}-1\right).$$

The coefficient of $V$ must vanish, which leaves the pair

$$\lambda=\frac{p}{R_0}+\frac{1-e^{-ep}}{eR},\qquad \mu=\frac{V_0}{R_0}\,p+\frac{S_{\rm env}}{2}\,p^2 .$$

These equations give $\mu(\lambda)$ with $p$ as parameter. Three applications of $d/d\lambda=(d\lambda/dp)^{-1}\,d/dp$, evaluated at $p=0$, yield

$$S_{V^3}=-R_D^3\frac{e^2\bar V}{R}+3R_D^4\left(\frac{e\bar V}{R}+S_{\rm env}\right)\frac eR .$$

This is the boxed formula with the cumulants of the one-way process, $S_{I^2}=eV/R$ and $S_{I^3}=e^2V/R$.

## 6. Tunnel junction

Both electrodes are now taken as normal metals at temperature $T$. Tunnelling events are independent, and the densities of states and the tunnelling probability are constant over the energies involved. With the Fermi function $f_T(E)=1/(e^{E/kT}+1)$ the forward and backward rates are

$$\Gamma_+=\frac{1}{e^2R}\int f_T(E-eV)\left[1-f_T(E)\right]dE,$$

$$\Gamma_-=\frac{1}{e^2R}\int f_T(E)\left[1-f_T(E-eV)\right]dE .$$

The difference of the two integrands is $f_T(E-eV)-f_T(E)$, whose integral over all energies is $eV$. Hence $\Gamma_+-\Gamma_-=V/(eR)$. The integrands also have the ratio $e^{eV/kT}$ at each energy, so $\Gamma_-=\Gamma_+e^{-eV/kT}$. Together,

$$\Gamma_+=\frac{V}{eR}\,\frac{1}{1-e^{-eV/kT}},\qquad \Gamma_++\Gamma_-=\frac{V}{eR}\coth\frac{eV}{2kT}.$$

The generating function $F=\Gamma_+(e^{e\chi}-1)+\Gamma_-(e^{-e\chi}-1)$ has odd cumulants $e^n(\Gamma_+-\Gamma_-)$ and even cumulants $e^n(\Gamma_++\Gamma_-)$. Therefore

$$S_{I^1}=\frac VR,\qquad S_{I^2}=\frac{eV}{R}\coth u,\qquad S_{I^3}=\frac{e^2V}{R},\qquad u=\frac{eV}{2kT}.$$

The first of these satisfies premise 2. Differentiation of the second gives

$$\frac{dS_{I^2}}{dV}=\frac eR\,h(u),\qquad h(u)=\coth u-\frac{u}{\sinh^2u}.$$

For a thermal load at the temperature of the junction, $T_0=T$, define $r=R_D/R=R_0/(R+R_0)$. Then $R_D/R_0=1-r$, and

$$R_D\left(S_{I^2}+S_{\rm env}\right)=2kT\left(r\,u\coth u+1-r\right).$$

Insertion into the boxed formula and division by $R_D^3S_{I^3}$ give

$$\rho\equiv\frac{S_{V^3}}{R_D^3S_{I^3}}=-1+3\left(r\,u\coth u+1-r\right)\frac{h(u)}{u}.$$

Without feedback $\rho$ would be $-1$. Two limits follow.

- **Low bias.** For $u\to0$, $\coth u=1/u+u/3+\dots$ and $u/\sinh^2u=1/u-u/3+\dots$, so $h/u\to2/3$ and $u\coth u\to1$. Hence $\rho\to+1$ for every $r$: the feedback reverses the sign of the third cumulant and keeps its magnitude.
- **High bias.** For $u\to\infty$, $h\to1$ and $\coth u\to1$, so $\rho\to3r-1$. The sign is reversed in this limit if $r>1/3$, that is, if $R_0>R/2$.

## 7. Numerical illustration

An Al/AlO$_x$/Al junction is described by the model of section 6 with $R$ = 50 Ω, $T$ = 4.2 K and a mean voltage $\bar V$ = 1 mV. It ends a transmission line of wave impedance $R_0$ = 50 Ω. The far end of the line is closed by a matched resistor at $T_0$ = 4.2 K, in series with the source $V_0$ = 2.00 mV. The matched line presents the resistance $R_0$ to the junction and carries the Nyquist noise of its termination, as premise 3 requires. The node capacitance is an assumed $C$ = 10 pF.

The input quantities are $R_D$ = 25.0 Ω, $u$ = 1.38 and $h(u)$ = 0.737. They give the following values.

| Quantity | Value | Unit |
|---|---|---|
| $S_{I^2}$ | 3.64 × 10⁻²⁴ | A² s |
| $S_{\rm env}$ | 2.32 × 10⁻²⁴ | A² s |
| $dS_{I^2}/dV$ | 2.36 × 10⁻²¹ | A² s/V |
| $S_{I^3}$ | 5.13 × 10⁻⁴³ | A³ s² |
| $-R_D^3S_{I^3}$ | −8.02 × 10⁻³⁹ | V³ s² |
| $3R_D^4S_{I^2}\,dS_{I^2}/dV$ | 1.01 × 10⁻³⁸ | V³ s² |
| $3R_D^4S_{\rm env}\,dS_{I^2}/dV$ | 6.42 × 10⁻³⁹ | V³ s² |
| $S_{V^3}$ | 8.47 × 10⁻³⁹ | V³ s² |

The large-capacitance premise can be compared with the assumed $C$. For $v=V-\bar V$ the linearised circuit obeys

$$\frac{d\langle v^2\rangle}{dt}=-\frac{2\langle v^2\rangle}{R_DC}+\frac{S_{I^2}+S_{\rm env}}{C^2},$$

so in the steady state $\langle v^2\rangle=R_D(S_{I^2}+S_{\rm env})/(2C)$. The root-mean-square spread is 2.73 µV. It is less than one hundredth of $kT/e$ = 362 µV, the voltage scale on which $S_{I^2}$ changes its slope. The relaxation time $R_DC$ = 250 ps is more than one hundred times the thermal time $\hbar/kT$ = 1.82 ps, which is taken here as the memory time of the junction.

The ratio to the magnitude of the intrinsic term is $\rho$ = 1.06. In this model circuit the feedback thus turns the third cumulant of the voltage from negative to positive.